**Thickness response of a perfect antireflection null**

For a thickness error $\delta$ from a perfect null, the program tests $R=C\delta^2+O(\delta^3)$ with $C=|2kr_{12}/(1-r_{12}^2)|^2$. Here $k$ is the complex normal wavenumber in the layer and $r_{12}$ is the reflection amplitude from the incidence medium to the layer. Reference reflectances come from a linear system for field continuity, which does not use the derived layer formula. The program asserts agreement for the quadratic coefficient, the cubic asymmetry and the finite-error amplitude, at normal incidence and at 30 degrees in both polarizations. It also asserts that $C$ is unchanged for one alternative substrate and null thickness, and that a lossless quarter-wave layer responds symmetrically. For the first null of the 193 nm example, the output gives $C=4.48\times10^{-4}\ \mathrm{nm^{-2}}$ and thickness limits of $-1.45$ and $+1.54$ nm for $R=0.1\%$. The largest listed effect outside the normal-incidence model is the s-polarized edge ray at numerical aperture 1.35, with a reflectance of 9.3%.

## Check in Python

```python
"""
Result under test: near a perfect null of a single antireflection layer,
    R = C*delta**2 + O(delta**3),  C = |2 k r12 / (1 - r12**2)|**2,
where delta is the thickness error, k the complex normal wavenumber in the
layer, and r12 the reflection amplitude from incidence medium to layer.
The next order is R = C*delta**2*(1 + a*delta),
    a = -2 Im[k (1 + r12**2)/(1 - r12**2)].
Time factor exp(-i omega t); absorbing index n + i kappa; lengths in nm.
Reference reflectances come from a linear system for field continuity.
Optical inputs are rough values typical of 193 nm lithography.
"""
import numpy as np
from scipy.optimize import brentq, minimize_scalar

WAVELENGTH = 193.0
K0 = 2 * np.pi / WAVELENGTH
N_RESIST = 1.70
N_LAYER_REAL = 1.80
N_SUBSTRATE = 0.9 + 2.8j


def wave_data(indices, wavelength, sine, pol):
    """Normal wavenumbers and admittances; sine is taken in medium 1."""
    n = np.array(indices, dtype=complex)
    eps = n**2
    kz = 2 * np.pi / wavelength * np.sqrt(eps - (n[0] * sine)**2)
    return kz, (kz if pol == "s" else kz / eps)


def amplitude(indices, thicknesses, wavelength=WAVELENGTH, sine=0.0, pol="s"):
    """Reflection amplitude by solving all continuity conditions at once."""
    kz, adm = wave_data(indices, wavelength, sine, pol)
    layers = len(thicknesses)
    size = 2 * layers + 2
    matrix = np.zeros((size, size), dtype=complex)
    rhs = np.zeros(size, dtype=complex)
    for j in range(layers + 1):
        row = 2 * j
        phase = 1.0 if j == 0 else np.exp(1j * kz[j] * thicknesses[j - 1])
        if j == 0:
            rhs[0], rhs[1] = -1.0, -adm[0]
        else:
            matrix[row, 2 * j - 1] = phase
            matrix[row + 1, 2 * j - 1] = adm[j] * phase
        matrix[row, 2 * j] = 1 / phase
        matrix[row + 1, 2 * j] = -adm[j] / phase
        matrix[row, 2 * j + 1] = -1.0
        matrix[row + 1, 2 * j + 1] = -adm[j + 1]
        if j < layers:
            matrix[row, 2 * j + 2] = -1.0
            matrix[row + 1, 2 * j + 2] = adm[j + 1]
    return np.linalg.solve(matrix, rhs)[0]


def find_null(kappa, thickness, sine=0.0, pol="s"):
    """Newton search for layer extinction and thickness giving r = 0."""
    x = np.array([kappa, thickness], dtype=float)

    def residual(v):
        r = amplitude([N_RESIST, N_LAYER_REAL + 1j * v[0], N_SUBSTRATE],
                      [v[1]], sine=sine, pol=pol)
        return np.array([r.real, r.imag])

    for _ in range(12):
        jac = np.empty((2, 2))
        for c in range(2):
            step = np.zeros(2)
            step[c] = 1e-5
            jac[:, c] = (residual(x + step) - residual(x - step)) / 2e-5
        x = x - np.linalg.solve(jac, residual(x))
    assert np.linalg.norm(residual(x)) < 1e-11
    assert x[0] > 0 and x[1] > 0
    return x


def predictions(indices, sine=0.0, pol="s", wavelength=WAVELENGTH):
    """Derived k, r12, r23, quadratic coefficient C and asymmetry a."""
    kz, adm = wave_data(indices, wavelength, sine, pol)
    r12 = (adm[0] - adm[1]) / (adm[0] + adm[1])
    r23 = (adm[1] - adm[2]) / (adm[1] + adm[2])
    k = kz[1]
    coeff = abs(2 * k * r12 / (1 - r12**2))**2
    asym = -2 * (k * (1 + r12**2) / (1 - r12**2)).imag
    return k, r12, r23, coeff, asym


def check_null(indices, d0, sine=0.0, pol="s"):
    """Compare small and finite thickness errors with the derived laws."""
    k, r12, r23, coeff, asym = predictions(indices, sine, pol)
    assert abs(r12 + r23 * np.exp(2j * k * d0)) < 1e-10
    h = 0.01
    plus = abs(amplitude(indices, [d0 + h], sine=sine, pol=pol))**2
    minus = abs(amplitude(indices, [d0 - h], sine=sine, pol=pol))**2
    measured = (plus + minus) / (2 * h**2)
    measured_asym = (plus - minus) / (2 * h**3) / coeff
    # Even-order truncation is of relative size (k h)**2.
    assert abs(measured / coeff - 1) < 1e-5
    assert abs(measured_asym - asym) < 1e-5
    for delta in (-7.0, -2.0, 3.0, 9.0):
        e = np.exp(2j * k * delta)
        exact = r12 * (1 - e) / (1 - r12**2 * e)
        direct = amplitude(indices, [d0 + delta], sine=sine, pol=pol)
        assert abs(exact - direct) < 1e-10
    return measured, coeff, asym


# First and second nulls at normal incidence.
kappa1, d1 = find_null(0.60, 28.3)
kappa2, d2 = find_null(0.34, 82.0)
stack1 = [N_RESIST, N_LAYER_REAL + 1j * kappa1, N_SUBSTRATE]
stack2 = [N_RESIST, N_LAYER_REAL + 1j * kappa2, N_SUBSTRATE]
measured1, C1, a1 = check_null(stack1, d1)
measured2, C2, a2 = check_null(stack2, d2)
k1, r12, r23, _, _ = predictions(stack1)
assert d2 > d1 and kappa2 < kappa1 and C2 < C1

# Normal-incidence forms: C is tested against the directly measured response,
# a against the general formula.
for stack, measured, asym, kappa in ((stack1, measured1, a1, kappa1),
                                     (stack2, measured2, a2, kappa2)):
    short_C = K0**2 * abs(N_RESIST**2 - stack[1]**2)**2 / (4 * N_RESIST**2)
    short_a = -2 * K0 * N_LAYER_REAL * kappa / N_RESIST
    assert abs(short_C / measured - 1) < 1e-5
    assert abs(short_a - asym) < 1e-10

# Oblique nulls are followed continuously from normal incidence.
oblique = {}
for pol in ("s", "p"):
    x = np.array([kappa1, d1])
    for angle in range(5, 31, 5):
        x = find_null(x[0], x[1], np.sin(np.radians(angle)), pol)
    stack = [N_RESIST, N_LAYER_REAL + 1j * x[0], N_SUBSTRATE]
    result = check_null(stack, x[1], np.sin(np.radians(30)), pol)
    oblique[pol] = (x[0], x[1], result[0], result[1])

# Same incidence medium and layer, different null thickness and substrate.
other_d = 20.0
other_r23 = -r12 * np.exp(-2j * k1 * other_d)
other_substrate = stack1[1] * (1 - other_r23) / (1 + other_r23)
other_measured, _, _ = check_null(
    [N_RESIST, stack1[1], other_substrate], other_d)
assert abs(other_measured / measured1 - 1) < 1e-5

# Lossless quarter-wave layer: the response must be symmetric.
quarter = [1.0, 1.5, 2.25]
quarter_d = WAVELENGTH / (4 * 1.5)
_, quarter_C, _ = check_null(quarter, quarter_d)
quarter_plus = abs(amplitude(quarter, [quarter_d + 5]))**2
quarter_minus = abs(amplitude(quarter, [quarter_d - 5]))**2
assert abs(quarter_plus - quarter_minus) < 1e-12

# An index-matched system reflects nothing at any thickness.
for thickness in (5.0, 30.0, 80.0):
    assert abs(amplitude([1.7, 1.7, 1.7], [thickness])) < 1e-12


def R_first(delta):
    return abs(amplitude(stack1, [d1 + delta]))**2


assert R_first(-2) > R_first(2)
for delta in (-2.0, -1.0, 1.0, 2.0):
    corrected = C1 * delta**2 * (1 + a1 * delta)
    # The omitted relative term is of order (k delta)**2.
    assert abs(corrected / R_first(delta) - 1) < 0.03

R_LIMIT = 1e-3
tolerance = np.sqrt(R_LIMIT / C1)
thin_limit = brentq(lambda x: R_first(x) - R_LIMIT, -8, 0)
thick_limit = brentq(lambda x: R_first(x) - R_LIMIT, 0, 8)

# Standing-wave contrast from the field intensity in the resist.
r_one = amplitude(stack1, [d1 + 1])
z = np.linspace(0, WAVELENGTH / (2 * N_RESIST), 20001)
phase = np.exp(1j * K0 * N_RESIST * z)
intensity = abs(phase + r_one / phase)**2
contrast = np.ptp(intensity) / (intensity.max() + intensity.min())
assert abs(contrast - 2 * abs(r_one) / (1 + abs(r_one)**2)) < 1e-7
contrast_linear = 2 * np.sqrt(C1)
assert abs(contrast_linear / contrast - 1) < 0.05

# Effects outside the ideal model, each applied alone at the first null.
layer = stack1[1]
effects = {}
for aperture in (0.85, 1.35):
    for pol in ("s", "p"):
        r = amplitude(stack1, [d1], sine=aperture / N_RESIST, pol=pol)
        effects[f"NA {aperture:.2f}, {pol} pol."] = abs(r)**2
effects["layer n +0.02"] = abs(amplitude(
    [N_RESIST, layer + 0.02, N_SUBSTRATE], [d1]))**2
kappa_error_stack = [N_RESIST, layer + 0.02j, N_SUBSTRATE]
effects["layer kappa +0.02"] = abs(amplitude(kappa_error_stack, [d1]))**2
effects["resist kappa 0.02"] = abs(amplitude(
    [N_RESIST + 0.02j, layer, N_SUBSTRATE], [d1]))**2
effects["1.5 nm interlayer, n=1.6"] = abs(amplitude(
    [N_RESIST, layer, 1.6, N_SUBSTRATE], [d1, 1.5]))**2
nodes, weights = np.polynomial.hermite_e.hermegauss(12)
mean_R = sum(w * R_first(x) for x, w in zip(nodes, weights)) / weights.sum()
assert abs(mean_R / C1 - 1) < 0.05
effects["slow thickness rms 1 nm"] = mean_R
effects["wavelength +0.001 nm"] = abs(amplitude(
    stack1, [d1], wavelength=WAVELENGTH + 0.001))**2
expansion_per_K = 3e-4
effects["1 K expansion, 3e-4 per K"] = R_first(d1 * expansion_per_K)
largest = max(effects, key=effects.get)

# With an extinction error, thickness adjustment alone leaves a floor.
floor = minimize_scalar(
    lambda x: abs(amplitude(kappa_error_stack, [d1 + x]))**2,
    bounds=(-3, 3), method="bounded", options={"xatol": 1e-8})
assert floor.fun > 1e-7
slope = (abs(amplitude(kappa_error_stack, [d1 + 0.01]))**2
         - abs(amplitude(kappa_error_stack, [d1 - 0.01]))**2) / 0.02
assert abs(slope) > 1e-7

print(f"wavelength = {WAVELENGTH:.1f} nm; k0 = {K0:.6f} nm^-1")
print(f"indices: resist {N_RESIST:.2f}, substrate {N_SUBSTRATE:.2f}")
print(f"layer real index = {N_LAYER_REAL:.2f}")
print(f"first null: kappa = {kappa1:.5f}, d0 = {d1:.4f} nm")
print(f"second null: kappa = {kappa2:.5f}, d0 = {d2:.4f} nm")
print(f"first null: k = {k1:.6f} nm^-1")
print(f"first null: r12 = {r12:.6f}, r23 = {r23:.6f}")
print(f"first null: |r12| = {abs(r12):.5f}, |r23| = {abs(r23):.5f}")
print(f"first C: formula {C1:.6e}, direct {measured1:.6e} nm^-2")
print(f"second C: formula {C2:.6e}, direct {measured2:.6e} nm^-2")
print(f"asymmetry a: first {a1:.6f}, second {a2:.6f} nm^-1")
print("first null: delta/nm, exact R/%, quadratic R/%, cubic R/%")
for delta in (-5, -2, -1, 1, 2, 5):
    quadratic = C1 * delta**2
    cubic = quadratic * (1 + a1 * delta)
    print(f"  {delta:+d}  {100*R_first(delta):.5f}"
          f"  {100*quadratic:.5f}  {100*cubic:.5f}")
print(f"R limit = {100*R_LIMIT:.2f} %; quadratic +/- {tolerance:.4f} nm")
print(f"exact limits = {thin_limit:.4f}, {thick_limit:+.4f} nm")
print(f"contrast at +1 nm: exact {100*contrast:.3f} %")
print(f"contrast at 1 nm: linear law {100*contrast_linear:.3f} %")
for pol in ("s", "p"):
    kap, thick, direct, formula = oblique[pol]
    print(f"30 deg {pol}: kappa {kap:.5f}, d0 {thick:.4f} nm")
    print(f"  C formula {formula:.6e}, direct {direct:.6e} nm^-2")
print(f"other substrate = {other_substrate:.5f}, d0 = {other_d:.1f} nm")
print(f"  direct C = {other_measured:.6e} nm^-2")
print(f"quarter-wave indices 1, 1.5, 2.25: d0 = {quarter_d:.4f} nm")
print(f"  C = {quarter_C:.6e} nm^-2")
print(f"  R at -5, +5 nm = {100*quarter_minus:.5f},"
      f" {100*quarter_plus:.5f} %")
print("neglected effects at first null, each alone: R/%")
for label, value in effects.items():
    print(f"  {label}: {100*value:.4g}")
print(f"largest listed effect: {largest}")
print(f"  ratio to R at +1 nm = {effects[largest]/R_first(1):.2f}")
print(f"kappa +0.02: minimum R = {100*floor.fun:.6f} %")
print(f"  at delta = {floor.x:+.4f} nm; slope at d0 = {100*slope:.5f} %/nm")
print("no test failed")
```

Output:

```
wavelength = 193.0 nm; k0 = 0.032555 nm^-1
indices: resist 1.70, substrate 0.90+2.80j
layer real index = 1.80
first null: kappa = 0.61413, d0 = 28.3071 nm
second null: kappa = 0.34378, d0 = 81.5172 nm
first null: k = 0.058600+0.019993j nm^-1
first null: r12 = -0.057587-0.165361j, r23 = -0.265638-0.473685j
first null: |r12| = 0.17510, |r23| = 0.54308
first C: formula 4.482064e-04, direct 4.482065e-04 nm^-2
second C: formula 1.453527e-04, direct 1.453527e-04 nm^-2
asymmetry a: first -0.042339, second -0.023700 nm^-1
first null: delta/nm, exact R/%, quadratic R/%, cubic R/%
  -5  1.36611  1.12052  1.35772
  -2  0.19470  0.17928  0.19446
  -1  0.04673  0.04482  0.04672
  +1  0.04294  0.04482  0.04292
  +2  0.16435  0.17928  0.16410
  +5  0.89312  1.12052  0.88331
R limit = 0.10 %; quadratic +/- 1.4937 nm
exact limits = -1.4494, +1.5444 nm
contrast at +1 nm: exact 4.143 %
contrast at 1 nm: linear law 4.234 %
30 deg s: kappa 0.49354, d0 32.2608 nm
  C formula 3.872897e-04, direct 3.872897e-04 nm^-2
30 deg p: kappa 0.62114, d0 31.6198 nm
  C formula 2.243301e-04, direct 2.243301e-04 nm^-2
other substrate = 0.73264+1.18451j, d0 = 20.0 nm
  direct C = 4.482065e-04 nm^-2
quarter-wave indices 1, 1.5, 2.25: d0 = 32.1667 nm
  C = 4.140046e-04 nm^-2
  R at -5, +5 nm = 1.00442, 1.00442 %
neglected effects at first null, each alone: R/%
  NA 0.85, s pol.: 0.9383
  NA 0.85, p pol.: 0.3052
  NA 1.35, s pol.: 9.289
  NA 1.35, p pol.: 3.983
  layer n +0.02: 0.01815
  layer kappa +0.02: 0.01775
  resist kappa 0.02: 0.00346
  1.5 nm interlayer, n=1.6: 0.1075
  slow thickness rms 1 nm: 0.04487
  wavelength +0.001 nm: 9.642e-10
  1 K expansion, 3e-4 per K: 3.231e-06
largest listed effect: NA 1.35, s pol.
  ratio to R at +1 nm = 216.34
kappa +0.02: minimum R = 0.015797 %
  at delta = -0.2097 nm; slope at d0 = 0.01852 %/nm
no test failed
```
